# Zero permittivity and the infrared reflectivity minimum of a conducting oxide: verification in Python

```python
"""Reflectivity minimum of a conducting oxide versus zero permittivity.

Result under test: for eps(E) = eps_inf - Ep^2/(E^2 + i*G*E), a thick sample
in vacuum at normal incidence and G = 0 has its reflectivity minimum at
eps = 1, E0 = Ep/sqrt(eps_inf - 1), above the zero of eps at
Es = Ep/sqrt(eps_inf).
E: photon energy, Ep: bare plasma energy, Es: screened plasma energy,
G: damping energy (hbar times collision rate); all in eV.
Fields vary as exp(-i*omega*t). Material parameters are rough typical values
for aluminium-doped zinc oxide.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar, brentq

HBAR_C = sc.hbar * sc.c / sc.e * 1e9       # eV nm
HC = 2 * np.pi * HBAR_C                    # eV nm


def drude(energy, plasma, damping, eps_inf):
    return eps_inf - plasma**2 / (energy**2 + 1j * damping * energy)


def reflectivity(eps, n0=1.0):
    index = np.sqrt(np.asarray(eps, dtype=complex))
    return np.abs((n0 - index) / (n0 + index))**2


def find_minimum(function, low, high):
    grid = np.linspace(low, high, 4001)
    i = int(np.argmin(function(grid)))
    assert 0 < i < len(grid) - 1, "minimum must lie inside the window"
    return minimize_scalar(function, bounds=(grid[i - 1], grid[i + 1]),
                           method="bounded", options={"xatol": 1e-12}).x


def film_reflectivity(energy, eps, thickness, n_sub):
    index = np.sqrt(np.asarray(eps, dtype=complex))
    front = (1 - index) / (1 + index)
    back = (index - n_sub) / (index + n_sub)
    round_trip = np.exp(2j * index * energy * thickness / HBAR_C)
    return np.abs((front + back * round_trip)
                  / (1 + front * back * round_trip))**2


def boundary_solution(energy, eps, thickness, n_sub):
    """Reflectivity from continuity of field and slope at both surfaces."""
    n = np.sqrt(complex(eps))
    p = np.exp(1j * n * energy * thickness / HBAR_C)
    matrix = np.array([[-1, 1, 1, 0], [1, n, -n, 0],
                       [0, p, 1 / p, -1], [0, n * p, -n / p, -n_sub]])
    return abs(np.linalg.solve(matrix, np.array([1, 1, 0, 0], complex))[0])**2


def oblique_amplitudes(eps, angle):
    eps = np.asarray(eps, dtype=complex)
    outside = np.cos(angle)
    inside = np.sqrt(eps - np.sin(angle)**2)
    r_s = (outside - inside) / (outside + inside)
    r_p = (outside - inside / eps) / (outside + inside / eps)
    return r_s, r_p


# ---- inputs (rough typical values) ----
density_cm3, mass, eps_inf, mobility = 8e20, 0.40, 3.8, 25.0
density = density_cm3 * 1e6


def plasma_energy(mass_ratio):
    return sc.hbar * np.sqrt(density / (sc.epsilon_0 * mass_ratio * sc.m_e))


def damping_energy(mobility_cm2):
    return sc.hbar / (mass * sc.m_e * mobility_cm2 * 1e-4)


Ep = plasma_energy(mass)
G = damping_energy(mobility)
Es = Ep / np.sqrt(eps_inf)
E0 = Ep / np.sqrt(eps_inf - 1)

# ---- Drude response from the equation of motion, driven until steady ----
ratio = G / E0
period = 2 * np.pi
times = 40 * period + np.arange(200) * period / 200
motion = solve_ivp(lambda t, y: [y[1], -ratio * y[1] - np.cos(t)],
                   (0, 41 * period), [0.0, 0.0], method="DOP853",
                   t_eval=times, rtol=1e-10, atol=1e-12)
amplitude = 2 * np.mean(motion.y[0] * np.exp(1j * times))
eps_motion = eps_inf - (Ep / E0)**2 * amplitude
assert abs(eps_motion - drude(E0, Ep, G, eps_inf)) < 1e-5

# ---- reflection formulas against the boundary equations ----
eps_test = drude(E0, Ep, G, eps_inf)
assert abs(boundary_solution(E0, eps_test, 300, np.sqrt(eps_test))
           - reflectivity(eps_test)) < 1e-12
for d_test in (100, 500, 1000):
    assert abs(boundary_solution(1.1, eps_test, d_test, 1.5)
               - film_reflectivity(1.1, eps_test, d_test, 1.5)) < 1e-12
small_index = 1e-3
edge = boundary_solution(Es, small_index**2, 300, small_index)
assert abs(edge - (1 - 4 * small_index)) < 1e-5

# ---- lossless minimum, for several backgrounds and incident media ----
for background in (1.5, 2.5, 3.8, 6.0):
    zero = brentq(lambda x: drude(x, 1.0, 0, background).real, 0.1, 3)
    found = find_minimum(lambda x: reflectivity(drude(x, 1.0, 0, background)),
                         zero * 1.0001, 4.0)
    assert abs(found * np.sqrt(background - 1) - 1) < 1e-6
    assert found > zero
E_glass = find_minimum(
    lambda x: reflectivity(drude(x, Ep, 0, eps_inf), 1.5), Es * 1.0001, 4.0)
assert abs(E_glass - Ep / np.sqrt(eps_inf - 1.5**2)) < 1e-6
below = reflectivity(np.linspace(0, 1, 500))
above = reflectivity(np.linspace(1, eps_inf, 500))
assert np.all(np.diff(below) < 0) and np.all(np.diff(above) > 0)
assert np.allclose(reflectivity(np.linspace(-20, 0, 500)), 1, atol=1e-12)

# ---- weak-loss expansion against numerical minimization ----
weak = 0.005
for background in (2.0, 3.8, 6.0):
    a = background - 1
    u = find_minimum(lambda x: reflectivity(
        drude(x, np.sqrt(a), weak, background)), 0.9, 1.2)
    eps_u = drude(u, np.sqrt(a), weak, background)
    assert abs((u - 1) / (background * weak**2 / 4) - 1) < 0.01
    assert abs(reflectivity(eps_u) / (a * weak / 4)**2 - 1) < 0.01
    assert abs((eps_u.real - 1)
               / (a * (1 + background / 2) * weak**2) - 1) < 0.01

# ---- damped example ----
def damped_minimum(damping):
    return find_minimum(
        lambda x: reflectivity(drude(x, Ep, damping, eps_inf)), 0.5, 4.0)


E_min = damped_minimum(G)
eps_min = drude(E_min, Ep, G, eps_inf)
E_zero = brentq(lambda x: drude(x, Ep, G, eps_inf).real, 0.3, 2)
assert abs(E_zero - np.sqrt(Es**2 - G**2)) < 1e-9
E_loss = find_minimum(
    lambda x: -np.imag(-1 / drude(x, Ep, G, eps_inf)), 0.5, 2.0)
assert abs(E_loss - np.sqrt(Es**2 - G**2 / 4)) < 1e-3
assert E_min > E0 > Es > E_zero

to_density = sc.epsilon_0 * mass * sc.m_e / sc.hbar**2 * 1e-6
n_wrong = to_density * eps_inf * E_min**2
n_right = to_density * (eps_inf - 1) * E_min**2
assert abs(n_right / density_cm3 - 1) < abs(n_wrong / density_cm3 - 1)

mobilities = (50.0, 25.0, 10.0, 5.0)
sweep = [damped_minimum(damping_energy(m)) for m in mobilities]
assert np.all(np.diff(sweep) > 0)

# ---- neglected effects, rough parameters ----
E_band, E_TO, E_LO = 6.0, 0.051, 0.073     # eV
E_disp = find_minimum(lambda x: reflectivity(
    drude(x, Ep, G, eps_inf)
    + (eps_inf - 1) * (1 / (1 - (x / E_band)**2) - 1)), 0.5, 3.0)
E_lattice = find_minimum(lambda x: reflectivity(
    drude(x, Ep, G, eps_inf)
    + eps_inf * (E_LO**2 - E_TO**2) / (E_TO**2 - x**2)), 0.5, 3.0)

# Band E*(1 + C*E) = hbar^2 k^2/(2*m_edge): optical mass at this density
mass_edge, C = 0.28, 0.25                  # electron masses, 1/eV
k_F = (3 * np.pi**2 * density)**(1 / 3)
X_F = sc.hbar**2 * k_F**2 / (2 * mass_edge * sc.m_e) / sc.e
root = np.sqrt(1 + 4 * C * X_F)
mass_optical = mass_edge * root
E_Fermi = (root - 1) / (2 * C)
thermal_ratio = sc.k * 300 / sc.e / E_Fermi
E0_edge = plasma_energy(mass_edge) / np.sqrt(eps_inf - 1)
# mean velocity of a slightly displaced Fermi sphere gives the same mass
nodes, weights = np.polynomial.legendre.leggauss(40)
q, wq = (nodes[:, None] + 1) / 2, weights[:, None] / 2
mu, wmu = nodes[None, :], weights[None, :]
shift = 1e-3
q2 = q**2 + 2 * q * mu * shift + shift**2
velocity = (q * mu + shift) / np.sqrt(1 + 4 * C * X_F * q2)
mean_velocity = np.sum(wq * wmu * q**2 * velocity) * 1.5
assert abs(shift / mean_velocity / root - 1) < 1e-4

# oblique incidence: check p amplitude with the magnetic-field boundary rules
angle = np.radians(8)
k_in = np.sqrt(eps_test - np.sin(angle)**2)
p_solve = np.linalg.solve(
    np.array([[-1, 1], [np.cos(angle), k_in / eps_test]]),
    np.array([1, np.cos(angle)], complex))[0]
assert abs(p_solve - oblique_amplitudes(eps_test, angle)[1]) < 1e-12
eps_extra = np.tan(angle)**2
assert abs(oblique_amplitudes(eps_extra, angle)[1]) < 1e-10
assert max(abs(r) for r in oblique_amplitudes(1.0, angle)) < 1e-12
E_extra = Ep / np.sqrt(eps_inf - eps_extra)


def unpolarized(x):
    r_s, r_p = oblique_amplitudes(drude(x, Ep, G, eps_inf), angle)
    return (np.abs(r_s)**2 + np.abs(r_p)**2) / 2


E_oblique = find_minimum(unpolarized, 0.5, 3.0)

# films on glass: first local minimum met when the energy rises
energies = np.linspace(0.5, 3.0, 10001)


def first_film_minimum(thickness):
    r = film_reflectivity(energies, drude(energies, Ep, G, eps_inf),
                          thickness, 1.5)
    i = np.where((r[1:-1] < r[:-2]) & (r[1:-1] < r[2:]))[0][0] + 1
    return energies[i], r[i]


assert abs(first_film_minimum(20000)[0] - E_min) < 1e-3

# ---- output ----
print(f"carrier density (rough input): {density_cm3:.1e} cm^-3")
print(f"effective mass (rough input): {mass:.2f} electron masses")
print(f"eps_inf (rough input): {eps_inf:.2f}")
print(f"mobility (rough input): {mobility:.0f} cm2/Vs")
print(f"bare plasma energy Ep: {Ep:.4f} eV")
print(f"damping energy G: {G:.4f} eV; G/E0: {G / E0:.4f}")
print(f"lossless eps=0, Es: {Es:.4f} eV = {HC / Es:.0f} nm")
print(f"lossless minimum, E0: {E0:.4f} eV = {HC / E0:.0f} nm")
print(f"ratio E0/Es: {E0 / Es:.4f}")
for value in (0.0, 0.1, 0.5, 1.0, 2.0):
    print(f"lossless eps={value:.1f}: E={Ep / np.sqrt(eps_inf - value):.4f} eV,"
          f" R={float(reflectivity(value)):.4f}")
print(f"lossless high-energy R: {float(reflectivity(eps_inf)):.4f}")
print(f"lossless minimum seen from index 1.5: {E_glass:.4f} eV")
print(f"damped minimum: {E_min:.4f} eV = {HC / E_min:.0f} nm")
print(f"weak-loss estimate of it: "
      f"{E0 * (1 + eps_inf * (G / E0)**2 / 4):.4f} eV")
print(f"R at damped minimum: {float(reflectivity(eps_min)):.5f}")
print(f"weak-loss estimate of it: {((eps_inf - 1) * G / E0 / 4)**2:.5f}")
print(f"eps at damped minimum: {eps_min.real:.4f} + {eps_min.imag:.4f} i")
print(f"damped Re eps=0: {E_zero:.4f} eV")
print(f"R there: {float(reflectivity(drude(E_zero, Ep, G, eps_inf))):.4f}")
print(f"peak of Im(-1/eps): {E_loss:.4f} eV")
print(f"density if minimum read as eps=0: {n_wrong:.3e} cm^-3")
print(f"density if minimum read as eps=1: {n_right:.3e} cm^-3")
print(f"lossless overestimate factor: {eps_inf / (eps_inf - 1):.4f}")
for m, e in zip(mobilities, sweep):
    r = float(reflectivity(drude(e, Ep, damping_energy(m), eps_inf)))
    print(f"mobility {m:.0f} cm2/Vs: minimum {e:.4f} eV, R={r:.4f}")
print(f"background resonance (rough input): {E_band:.1f} eV")
print(f"minimum with background dispersion: {E_disp:.4f} eV")
print(f"lattice TO, LO (rough input): {E_TO:.3f}, {E_LO:.3f} eV")
print(f"minimum with lattice term: {E_lattice:.4f} eV")
print(f"band-edge mass (rough input): {mass_edge:.2f} electron masses")
print(f"non-parabolicity C (rough input): {C:.2f} 1/eV")
print(f"optical mass from this band: {mass_optical:.3f} electron masses")
print(f"lossless minimum with band-edge mass: {E0_edge:.4f} eV")
print(f"Fermi energy: {E_Fermi:.3f} eV; kT/E_F at 300 K: {thermal_ratio:.4f}")
print(f"8 deg, extra lossless p zero: eps={eps_extra:.4f}, E={E_extra:.4f} eV")
print(f"8 deg, damped unpolarized minimum: {E_oblique:.4f} eV")
for d in (500, 1000, 2000):
    e, r = first_film_minimum(d)
    print(f"film {d} nm on index 1.5: first minimum {e:.3f} eV, R={r:.4f}")
print("success")
```

Output:

```
carrier density (rough input): 8.0e+20 cm^-3
effective mass (rough input): 0.40 electron masses
eps_inf (rough input): 3.80
mobility (rough input): 25 cm2/Vs
bare plasma energy Ep: 1.6606 eV
damping energy G: 0.1158 eV; G/E0: 0.1167
lossless eps=0, Es: 0.8519 eV = 1455 nm
lossless minimum, E0: 0.9924 eV = 1249 nm
ratio E0/Es: 1.1650
lossless eps=0.0: E=0.8519 eV, R=1.0000
lossless eps=0.1: E=0.8633 eV, R=0.2699
lossless eps=0.5: E=0.9141 eV, R=0.0294
lossless eps=1.0: E=0.9924 eV, R=0.0000
lossless eps=2.0: E=1.2378 eV, R=0.0294
lossless high-energy R: 0.1036
lossless minimum seen from index 1.5: 1.3338 eV
damped minimum: 1.0039 eV = 1235 nm
weak-loss estimate of it: 1.0052 eV
R at damped minimum: 0.00589
weak-loss estimate of it: 0.00667
eps at damped minimum: 1.0997 + 0.3114 i
damped Re eps=0: 0.8440 eV
R there: 0.1968
peak of Im(-1/eps): 0.8499 eV
density if minimum read as eps=0: 1.111e+21 cm^-3
density if minimum read as eps=1: 8.187e+20 cm^-3
lossless overestimate factor: 1.3571
mobility 50 cm2/Vs: minimum 0.9955 eV, R=0.0016
mobility 25 cm2/Vs: minimum 1.0039 eV, R=0.0059
mobility 10 cm2/Vs: minimum 1.0453 eV, R=0.0245
mobility 5 cm2/Vs: minimum 1.1304 eV, R=0.0506
background resonance (rough input): 6.0 eV
minimum with background dispersion: 0.9904 eV
lattice TO, LO (rough input): 0.051, 0.073 eV
minimum with lattice term: 1.0057 eV
band-edge mass (rough input): 0.28 electron masses
non-parabolicity C (rough input): 0.25 1/eV
optical mass from this band: 0.408 electron masses
lossless minimum with band-edge mass: 1.1862 eV
Fermi energy: 0.914 eV; kT/E_F at 300 K: 0.0283
8 deg, extra lossless p zero: eps=0.0198, E=0.8541 eV
8 deg, damped unpolarized minimum: 1.0039 eV
film 500 nm on index 1.5: first minimum 0.982 eV, R=0.0001
film 1000 nm on index 1.5: first minimum 1.006 eV, R=0.0013
film 2000 nm on index 1.5: first minimum 1.024 eV, R=0.0050
success
```
